**Embedding self-energy compared with direct inversion of the full system**

The device block of $G=(z-H)^{-1}$ equals $(z-H_D-\Sigma)^{-1}$, with $\Sigma=\tau g\tau^\dagger$ and $g=(z-H_L)^{-1}$. Here $H_D$ and $H_L$ are the device and lead blocks of a Hermitian $H$, $\tau$ is the block that couples them, and $z=E+i\eta$ with $\eta>0$. For a random matrix with 3 device and 6 lead states, the program asserts the formulas for all four blocks of $G$ and the recovery of every eigenvalue of $H$; the device block agrees to $1.6\times10^{-15}\ \mathrm{eV^{-1}}$. It also asserts that separate lead self-energies may be added when the leads are not directly coupled, and that the sum fails in a case where they are, with an error of $0.95\ \mathrm{eV^{-1}}$. For two sites between semi-infinite chains, the embedded result agrees with whole-chain solutions extrapolated to $\eta=0$ within $1.5\times10^{-8}\ \mathrm{eV^{-1}}$. At $\eta=0.05$ eV, the error from cutting the leads to finite length falls at the predicted exponential rate. A 20-site lead at $\eta=10^{-9}$ eV has almost no imaginary self-energy, so taking $\eta$ to zero at this fixed length does not give the infinite-lead result.

## Numerical verification

```python
"""
Result under test: the device block of G = (z - H)^(-1) equals
(z - H_D - Sigma)^(-1), with Sigma = tau g tau^dagger, g = (z - H_L)^(-1).
H_D: device block; H_L: lead block; tau: device-lead block of Hermitian H.
z = E + i eta, eta > 0. Energies are in eV, Green's functions in 1/eV.
Chain leads have site energy 0 and hopping -t; a is their site spacing.
"""
import numpy as np
from math import comb
from scipy.sparse import diags
from scipy.sparse.linalg import splu


def inverse(matrix):
    return np.linalg.inv(matrix)


def largest(matrix):
    return float(np.max(np.abs(matrix)))


def show(label, value, unit):
    print(f"{label}: {value.real:.6f} {value.imag:+.6f}i {unit}")


# General Hermitian matrix: compare all blocks with the direct inverse.
rng = np.random.default_rng(12)
n_dev, n_lead = 3, 6
n_all = n_dev + n_lead
raw = rng.normal(size=(n_all, n_all)) + 1j * rng.normal(size=(n_all, n_all))
H = (raw + raw.conj().T) / 2
H_D, tau, H_L = H[:n_dev, :n_dev], H[:n_dev, n_dev:], H[n_dev:, n_dev:]
eta_random = 0.1
z = 0.4 + 1j * eta_random
G = inverse(z * np.eye(n_all) - H)
g = inverse(z * np.eye(n_lead) - H_L)
Sigma = tau @ g @ tau.conj().T
S = z * np.eye(n_dev) - H_D - Sigma
G_D = inverse(S)
block_error = largest(G[:n_dev, :n_dev] - G_D)
assert block_error < 1e-11
assert largest(G[n_dev:, :n_dev] - g @ tau.conj().T @ G_D) < 1e-11
assert largest(G[:n_dev, n_dev:] - G_D @ tau @ g) < 1e-11
G_L = g + g @ tau.conj().T @ G_D @ tau @ g
assert largest(G[n_dev:, n_dev:] - G_L) < 1e-11

# The anti-Hermitian part guarantees that S can be inverted.
anti = (S - S.conj().T) / 2j
positive = eta_random * (np.eye(n_dev)
                         + tau @ g.conj().T @ g @ tau.conj().T)
assert largest(anti - positive) < 1e-11
assert np.min(np.linalg.eigvalsh(anti)) >= eta_random - 1e-11

# Every eigenvalue of the full H is recovered from the small matrix.
spectrum_error = 0.0
for energy in np.linalg.eigvalsh(H):
    g_real = inverse(energy * np.eye(n_lead) - H_L)
    small = H_D + tau @ g_real @ tau.conj().T
    small = (small + small.conj().T) / 2
    distance = np.min(np.abs(np.linalg.eigvalsh(small) - energy))
    spectrum_error = max(spectrum_error, float(distance))
assert spectrum_error < 1e-8

# Separate lead self-energies add if the leads are not directly coupled.
half = n_lead // 2


def separate_sum_error(H_full):
    total = np.zeros((n_dev, n_dev), dtype=complex)
    for start in (n_dev, n_dev + half):
        part = slice(start, start + half)
        contact = H_full[:n_dev, part]
        g_part = inverse(z * np.eye(half) - H_full[part, part])
        total += contact @ g_part @ contact.conj().T
    direct = inverse(z * np.eye(n_all) - H_full)[:n_dev, :n_dev]
    return largest(direct - inverse(z * np.eye(n_dev) - H_D - total))


H_split = H.copy()
H_split[n_dev:n_dev + half, n_dev + half:] = 0
H_split[n_dev + half:, n_dev:n_dev + half] = 0
error_uncoupled = separate_sum_error(H_split)
error_coupled = separate_sum_error(H)
assert error_uncoupled < 1e-11
assert error_coupled > 1e-3

# Two-site device between two chains.
t, e1, e2, t_dev, t_left, t_right = 1.0, 0.3, -0.2, 0.8, 0.5, 0.4
E, eta = 0.5, 0.05
H_device = np.array([[e1, -t_dev], [-t_dev, e2]])


def phase(z_value):
    return np.arccos(-complex(z_value) / (2 * t))


def surface_g(z_value):
    return -np.exp(1j * phase(z_value)) / t


def embedded(z_value):
    g_end = surface_g(z_value)
    self_energy = np.diag([t_left**2 * g_end, t_right**2 * g_end])
    return inverse(z_value * np.eye(2) - H_device - self_energy)


def whole_chain(z_value, n_sites):
    """Device block from the entire chain, with no self-energy."""
    site = np.zeros(2 * n_sites + 2)
    site[n_sites:n_sites + 2] = e1, e2
    lead_hops = [-t] * (n_sites - 1)
    hop = np.array(lead_hops + [-t_left, -t_dev, -t_right] + lead_hops)
    matrix = diags([-hop, z_value - site, -hop], [-1, 0, 1],
                   format="csc", dtype=complex)
    source = np.zeros((2 * n_sites + 2, 2), dtype=complex)
    source[n_sites, 0] = source[n_sites + 1, 1] = 1
    return splu(matrix).solve(source)[n_sites:n_sites + 2]


def finite_surface_g(z_value, n_sites):
    hop = -t * np.ones(n_sites - 1)
    chain = np.diag(hop, 1) + np.diag(hop, -1)
    return inverse(z_value * np.eye(n_sites) - chain)[0, 0]


# Recursion and infinite-chain root against explicit lead calculations.
z = E + 1j * eta
g_8, g_9 = finite_surface_g(z, 8), finite_surface_g(z, 9)
assert abs(g_9 - 1 / (z - t**2 * g_8)) < 1e-11
angles = 2 * np.pi * np.arange(4000) / 4000
standing_waves = 2 * np.mean(np.sin(angles)**2 / (z + 2*t*np.cos(angles)))
assert abs(standing_waves - surface_g(z)) < 1e-11

# Convergence of the whole finite chain to the embedded device.
lengths = (100, 200, 400)
G_eta = embedded(z)
errors = [largest(whole_chain(z, n) - G_eta) for n in lengths]
decay = abs(np.exp(1j * phase(z)))
measured_rate = np.log(errors[2] / errors[1]) / (lengths[2] - lengths[1])
predicted_rate = 2 * np.log(decay)
assert errors[2] < 1e-7
assert abs(measured_rate / predicted_rate - 1) < 0.01

# Extrapolate whole-chain values to eta = 0 with a quartic polynomial.
# Leads are long enough that their ends are damped at every eta used.
eta_step, long_lead = 0.005, 4000
G_limit = sum((-1)**(j + 1) * comb(5, j)
              * whole_chain(E + 1j * j * eta_step, long_lead)
              for j in range(1, 6))
G_real = embedded(E)
limit_error = largest(G_limit - G_real)
assert limit_error < 1e-6

# Gamma = -2 Im Sigma against the numerical slope of the lead band.
ka = phase(E).real
g_end = surface_g(E)
Sigma_left, Sigma_right = t_left**2 * g_end, t_right**2 * g_end
Gamma_left, Gamma_right = -2 * Sigma_left.imag, -2 * Sigma_right.imag
step = 1e-5
slope = (-2*t*np.cos(ka + step) + 2*t*np.cos(ka - step)) / (2 * step)
assert abs(Gamma_left - (t_left / t)**2 * slope) < 1e-8
assert abs(Gamma_right - (t_right / t)**2 * slope) < 1e-8

# Opposite order of limits: a finite lead gives no lasting broadening.
short_lead, tiny_eta = 20, 1e-9
Sigma_finite = t_left**2 * finite_surface_g(E + 1j*tiny_eta, short_lead)
Sigma_finite_2 = t_left**2 * finite_surface_g(E + 2j*tiny_eta, short_lead)
assert abs(Sigma_finite.imag) < 1e-6
assert abs(Sigma_finite_2.imag / Sigma_finite.imag - 2) < 1e-3

M = E * np.eye(2) - H_device - np.diag([Sigma_left, Sigma_right])
determinant = M[0, 0] * M[1, 1] - M[0, 1] * M[1, 0]
print(f"random test, device and lead sizes: {n_dev}, {n_lead} states")
print(f"random test, device-block error: {block_error:.1e} 1/eV")
print(f"random test, eigenvalue error: {spectrum_error:.1e} eV")
print(f"separate sum error, leads uncoupled: {error_uncoupled:.1e} 1/eV")
print(f"separate sum error, leads coupled: {error_coupled:.4f} 1/eV")
print(f"lead hopping strength t: {t:.3f} eV")
print(f"device site energies: {e1:.3f}, {e2:.3f} eV")
print(f"device hopping strength: {t_dev:.3f} eV")
print(f"left, right contact strengths: {t_left:.3f}, {t_right:.3f} eV")
print(f"energy E: {E:.3f} eV")
print(f"lead phase ka: {ka:.6f} rad")
show("surface Green's function g_s", g_end, "1/eV")
show("Sigma_left", Sigma_left, "eV")
show("Sigma_right", Sigma_right, "eV")
print(f"lead band slope hbar v/a: {slope:.6f} eV")
print(f"Gamma_left, Gamma_right: {Gamma_left:.6f}, {Gamma_right:.6f} eV")
show("M11 of E - H_D - Sigma", M[0, 0], "eV")
show("M22 of E - H_D - Sigma", M[1, 1], "eV")
show("M12 = M21", M[0, 1], "eV")
show("determinant of M", determinant, "eV^2")
show("G11, embedded, eta -> 0", G_real[0, 0], "1/eV")
show("G22, embedded, eta -> 0", G_real[1, 1], "1/eV")
show("G12, embedded, eta -> 0", G_real[0, 1], "1/eV")
show("G11, whole chain extrapolated", G_limit[0, 0], "1/eV")
show("G22, whole chain extrapolated", G_limit[1, 1], "1/eV")
show("G12, whole chain extrapolated", G_limit[0, 1], "1/eV")
print(f"largest difference in this limit: {limit_error:.1e} 1/eV")
print(f"extrapolation: eta = 1 to 5 times {eta_step:.3f} eV")
print(f"extrapolation, sites per lead: {long_lead}")
print(f"local density of states, site 1: {-G_real[0,0].imag/np.pi:.6f} 1/eV")
print(f"local density of states, site 2: {-G_real[1,1].imag/np.pi:.6f} 1/eV")
print(f"eta in lead-length test: {eta:.3f} eV")
show("G11, embedded, at this eta", G_eta[0, 0], "1/eV")
for n, error in zip(lengths, errors):
    print(f"whole-chain error, {n} sites per lead: {error:.3e} 1/eV")
print(f"|exp(ika)| at this eta: {decay:.6f} (no unit)")
print(f"log error slope, measured: {measured_rate:.6f} per site")
print(f"log error slope, predicted: {predicted_rate:.6f} per site")
print(f"finite-lead test: {short_lead} sites, eta = {tiny_eta:.1e} eV")
print(f"finite-lead Re Sigma_left: {Sigma_finite.real:.6f} eV")
print(f"finite-lead Im Sigma_left: {Sigma_finite.imag:.3e} eV")
print("done: every assertion held")
```

It prints:

```
random test, device and lead sizes: 3, 6 states
random test, device-block error: 1.6e-15 1/eV
random test, eigenvalue error: 2.1e-14 eV
separate sum error, leads uncoupled: 1.4e-15 1/eV
separate sum error, leads coupled: 0.9511 1/eV
lead hopping strength t: 1.000 eV
device site energies: 0.300, -0.200 eV
device hopping strength: 0.800 eV
left, right contact strengths: 0.500, 0.400 eV
energy E: 0.500 eV
lead phase ka: 1.823477 rad
surface Green's function g_s: 0.250000 -0.968246i 1/eV
Sigma_left: 0.062500 -0.242061i eV
Sigma_right: 0.040000 -0.154919i eV
lead band slope hbar v/a: 1.936492 eV
Gamma_left, Gamma_right: 0.484123, 0.309839 eV
M11 of E - H_D - Sigma: 0.137500 +0.242061i eV
M22 of E - H_D - Sigma: 0.660000 +0.154919i eV
M12 = M21: 0.800000 +0.000000i eV
determinant of M: -0.586750 +0.181062i eV^2
G11, embedded, eta -> 0: -0.952649 -0.558002i 1/eV
G22, embedded, eta -> 0: -0.097730 -0.442704i 1/eV
G12, embedded, eta -> 0: 1.244898 +0.384156i 1/eV
G11, whole chain extrapolated: -0.952649 -0.558002i 1/eV
G22, whole chain extrapolated: -0.097730 -0.442704i 1/eV
G12, whole chain extrapolated: 1.244898 +0.384156i 1/eV
largest difference in this limit: 1.5e-08 1/eV
extrapolation: eta = 1 to 5 times 0.005 eV
extrapolation, sites per lead: 4000
local density of states, site 1: 0.177618 1/eV
local density of states, site 2: 0.140917 1/eV
eta in lead-length test: 0.050 eV
G11, embedded, at this eta: -0.862118 -0.640805i 1/eV
whole-chain error, 100 sites per lead: 5.403e-03 1/eV
whole-chain error, 200 sites per lead: 3.091e-05 1/eV
whole-chain error, 400 sites per lead: 1.012e-09 1/eV
|exp(ika)| at this eta: 0.974514 (no unit)
log error slope, measured: -0.051633 per site
log error slope, predicted: -0.051633 per site
finite-lead test: 20 sites, eta = 1.0e-09 eV
finite-lead Re Sigma_left: 0.420996 eV
finite-lead Im Sigma_left: -8.305e-09 eV
done: every assertion held
```
